**High-low capacitance with mismatched channel gains**

The program tests the claim that a slow-ramp channel reading $(1+e)$ times its proper value relative to the high-frequency channel gives $qD_{app}=C_{it}+eX(1+X/C_{ox})/(1-eX/C_{ox})$, with $X=C_s+C_{it}$. Here $C_{ox}$, $C_s$ and $C_{it}$ are the oxide, semiconductor and interface-state capacitances per area, and $D_{app}$ is the extracted density. Capacitances obtained by differentiating the gate charge are compared with the circuit formulas, and the mismatch at which the density vanishes is found by root search and compared with the derived threshold. The program also asserts that the occupancy of a negative-U centre rises with the Fermi level, and that the capacitance of 100 random RC networks does not rise with frequency. For a true density of 1e10 cm⁻² eV⁻¹ at a surface potential of −0.2 V, the threshold is −0.447%, and a mismatch of −1% gives −1.23e10 cm⁻² eV⁻¹. The opposite mismatch gives 3.26e10 cm⁻² eV⁻¹, a plausible but false value. Calibration in accumulation restores the true density to within 0.1% in the model.

## Numerical verification

```python
"""
High-low capacitance analysis of an n-type Si/SiO2 capacitor.

Result under test: if the quasi-static channel reads (1+e) times its proper
value relative to the high-frequency channel, the extracted state density is
    q*D_app = Cit + e*X*(1 + X/Cox)/(1 - e*X/Cox),   X = Cs + Cit,
and, while both readings lie below Cox, it is negative exactly when
    e < -Cox*Cit/((Cox + Cs)*(Cs + Cit)).
Cox, Cs, Cit: oxide, semiconductor, interface-state capacitance (F/cm2).
psi: surface potential (V), positive in accumulation. D: 1/(cm2 eV).
Lengths are in cm and energies in eV unless a name says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp, trapezoid
from scipy.optimize import brentq
from scipy.special import expit, gamma

q = const.e
temperature = 300.0
kT = const.k * temperature / q
eps_si = 11.7 * const.epsilon_0 / 100
eps_ox = 3.9 * const.epsilon_0 / 100

# Rough typical values for a passivated Si/SiO2 capacitor
t_ox = 10e-7
donors = 1e17
n_intrinsic = 1e10
gap = 1.12
D_true = 1e10
mismatch = -0.01
Cox = eps_ox / t_ox
energies = np.linspace(-gap / 2, gap / 2, 4001)   # measured from midgap
fermi_bulk = kT * np.log(donors / n_intrinsic)
debye = np.sqrt(eps_si * kT / (q * donors))


def free_charge(psi):
    """Gate charge that balances the semiconductor space charge."""
    u = psi / kT
    return np.sign(psi) * eps_si * kT / debye * np.sqrt(2 * (np.expm1(u) - u))


def trap_charge(psi, density):
    """Gate charge that balances electrons held in interface states."""
    occupancy = expit((fermi_bulk + psi - energies) / kT)
    return q * density * trapezoid(occupancy, energies)


def capacitance(psi, density, traps_follow, h=1e-4):
    """dQ/dV from the definition, with the states following or frozen."""
    dQ = free_charge(psi + h) - free_charge(psi - h)
    if traps_follow:
        dQ += trap_charge(psi + h, density) - trap_charge(psi - h, density)
    return dQ / (2 * h + dQ / Cox)


def semiconductor_capacitance(psi):
    u = psi / kT
    root = np.sign(psi) * np.sqrt(2 * (np.expm1(u) - u))
    return eps_si / debye * np.expm1(u) / root


def remove_oxide(C, oxide):
    return C * oxide / (oxide - C)


def extracted_density(C_low, C_high, oxide):
    return (remove_oxide(C_low, oxide) - remove_oxide(C_high, oxide)) / q


def threshold(Cs, Cit):
    return -Cox * Cit / ((Cox + Cs) * (Cs + Cit))


def predicted_density(Cs, Cit, e):
    X = Cs + Cit
    return (Cit + e * X * (1 + X / Cox) / (1 - e * X / Cox)) / q


# Space charge: integrate Poisson's equation from the bulk to the surface
u_surface = -0.2 / kT


def at_surface(s, y):
    return y[0] - u_surface


at_surface.terminal = True
profile = solve_ivp(lambda s, y: [y[1], np.expm1(y[0])], (0, 60),
                    [-1e-6, -1e-6], events=at_surface, rtol=1e-9, atol=1e-13)
assert len(profile.y_events[0]) == 1
field_charge = eps_si * kT / debye * profile.y_events[0][0][1]
assert abs(field_charge / free_charge(-0.2) - 1) < 1e-5

# Capacitances, apparent density and threshold in depletion
Cit = q * D_true
rows = []
for psi in (-0.2, -0.3, -0.4):
    Cs = semiconductor_capacitance(psi)
    CL = capacitance(psi, D_true, True)
    CH = capacitance(psi, D_true, False)
    X = Cs + Cit
    assert abs(CL / (Cox * X / (Cox + X)) - 1) < 1e-6
    assert abs(CH / (Cox * Cs / (Cox + Cs)) - 1) < 1e-6
    assert abs(extracted_density(CL, CH, Cox) / D_true - 1) < 1e-4
    for e in (-0.05, -0.01, 0.01, 0.05):
        found = extracted_density((1 + e) * CL, CH, Cox)
        assert abs(found - predicted_density(Cs, Cit, e)) < 1e-4 * D_true
    e_zero = brentq(lambda e: extracted_density((1 + e) * CL, CH, Cox),
                    -0.2, 0.0, xtol=1e-14)
    assert abs(e_zero / threshold(Cs, Cit) - 1) < 1e-4
    minus = extracted_density((1 + mismatch) * CL, CH, Cox)
    plus = extracted_density((1 - mismatch) * CL, CH, Cox)
    assert minus < 0 < D_true < plus
    rows.append((psi, Cs, CL, CH, e_zero, minus, plus))

psi0, Cs0, CL0, CH0, e_zero0, D_minus0, D_plus0 = rows[0]
C_empty = capacitance(psi0, 0.0, True)
D_no_states = extracted_density((1 + mismatch) * C_empty,
                                capacitance(psi0, 0.0, False), Cox)
assert D_no_states < 0
linear_error = mismatch * (Cs0 + Cit) * (1 + (Cs0 + Cit) / Cox) / q
assert abs(linear_error / (D_minus0 - D_true) - 1) < 0.02
CL_dirty = capacitance(psi0, 10 * D_true, True)
e_dirty = CH0 / CL_dirty - 1
assert abs(e_dirty / threshold(Cs0, 10 * Cit) - 1) < 1e-4
assert extracted_density((1 + mismatch) * CL_dirty, CH0, Cox) > 0

# Two channel gains with Cox read in the high-frequency channel
both = extracted_density(1.02 * CL0, 1.03 * CH0, 1.03 * Cox)
assert abs(both - 1.03 * predicted_density(Cs0, Cit, 1.02 / 1.03 - 1)) \
    < 1e-4 * D_true

# Equilibrium occupancy of a negative-U centre rises with the Fermi level
U_pair = -0.3


def pair_occupancy(mu):
    w1 = 2 * np.exp(mu / kT)
    w2 = np.exp((2 * mu - U_pair) / kT)
    total = 1 + w1 + w2
    mean = (w1 + 2 * w2) / total
    return mean, (w1 + 4 * w2) / total - mean**2


mu = np.linspace(-0.35, 0.05, 401)
slope = (pair_occupancy(mu + 1e-5)[0] - pair_occupancy(mu - 1e-5)[0]) / 2e-5
assert np.max(np.abs(slope - pair_occupancy(mu)[1] / kT)) < 1e-4 * slope.max()
assert slope.min() > 0
pair_peak = slope.max() * 4 * kT

# Relaxing RC networks: parallel capacitance never rises with frequency
rng = np.random.default_rng(4)
w = np.logspace(-4, 4, 161)
for trial in range(100):
    R = 10 ** rng.uniform(-3, 3, 6)
    C = rng.uniform(0.01, 1, 6)
    Y = 1j * w * rng.uniform(0.1, 2)
    for Rk, Ck in zip(R, C):
        Y = Y + 1j * w * Ck / (1 + 1j * w * Rk * Ck)
    Y = 1 / (1 / Y + 1 / (1j * w * 2.0) + rng.uniform(0, 0.1))
    Cp = Y.imag / w
    assert np.all(np.diff(Cp) <= 1e-9 * Cp[0])
# Control: an inductive branch does break the ordering
Y_inductive = 1j * w + 1 / (10 + 5j * w)
assert Y_inductive[0].imag / w[0] < Y_inductive[-1].imag / w[-1]

# Calibration in accumulation, 1.5 V above flat band
overdrive = 1.5


def gate_voltage(psi):
    traps = trap_charge(psi, D_true) - trap_charge(0.0, D_true)
    return psi + (free_charge(psi) + traps) / Cox


psi_acc = brentq(lambda p: gate_voltage(p) - overdrive, 0.01, 0.5)
CL_acc = capacitance(psi_acc, D_true, True)
CH_acc = capacitance(psi_acc, D_true, False)   # frozen states: worst case
ratio = (1 + mismatch) * CL_acc / CH_acc
D_cured = extracted_density((1 + mismatch) * CL0 / ratio, CH0, Cox)
assert abs(ratio - 1 - mismatch) < 1e-4
assert abs(D_cured / D_true - 1) < 5e-3   # residual state response

# Positive mismatch beyond the pole in accumulation
X_acc = remove_oxide(CL_acc, Cox)
e_pole = Cox / X_acc
assert extracted_density((1 + 0.9 * e_pole) * CL_acc, CH_acc, Cox) > 0
assert extracted_density((1 + 1.1 * e_pole) * CL_acc, CH_acc, Cox) < 0

# Neglected: states partly follow the high-frequency signal
frequency, sigma, v_th = 1e6, 1e-16, 1e7
omega = 2 * np.pi * frequency
omega_tau = omega / (sigma * v_th * donors * np.exp(psi0 / kT))
omega_tau_acc = omega / (sigma * v_th * donors * np.exp(psi_acc / kT))
response = np.log(1 + 1j * omega_tau) / (1j * omega_tau)
f = expit((fermi_bulk + psi0 - energies) / kT)
direct = trapezoid(f * (1 - f) / kT / (1 + 1j * omega_tau * f), energies)
assert abs(direct - response) < 1e-3 * abs(response)
assert abs(response.real - np.arctan(omega_tau) / omega_tau) < 1e-10
CH_partial = (1 / (1 / Cox + 1 / (Cs0 + Cit * response))).real
D_partial = extracted_density(CL0, CH_partial, Cox)
assert 0 < D_partial < D_true

# Neglected: series resistance, minority carriers
area, R_series, ramp = 2e-4, 20.0, 0.1


def resistance_loss(C):
    Y = 1 / (R_series + 1 / (1j * omega * C * area))
    return 1 - Y.imag / (omega * C * area)


minority = n_intrinsic**2 / donors * np.exp(0.4 / kT) / donors

# Neglected: degeneracy and quantum confinement in accumulation
Nc = 2.8e19
Q_acc = free_charge(psi_acc)


def fermi_integral(j, eta):
    value = quad(lambda x: x**j * expit(eta - x), 0, max(eta, 0) + 45,
                 limit=200)[0]
    return value / gamma(j + 1)


eta_bulk = brentq(lambda n: Nc * fermi_integral(0.5, n) - donors, -12, 0)


def degenerate_charge(eta):
    pressure = Nc * (fermi_integral(1.5, eta) - fermi_integral(1.5, eta_bulk))
    return np.sqrt(2 * eps_si * q * kT * (pressure - donors * (eta - eta_bulk)))


eta_acc = brentq(lambda n: degenerate_charge(n) - Q_acc, eta_bulk + 0.5, 20)
n_surface = Nc * fermi_integral(0.5, eta_acc)
Cs_degenerate = q * eps_si * (n_surface - donors) / Q_acc
force = q * Q_acc / eps_si * 100                       # newton
mass = 0.916 * const.m_e
E_ground = (const.hbar**2 / (2 * mass))**(1 / 3) \
    * (9 * np.pi * force / 8)**(2 / 3)
centroid = 2 * E_ground / (3 * force) * 100            # cm
Cs_cautious = 1 / (1 / Cs_degenerate + centroid / eps_si)
Cox_used = Cox * Cs_cautious / (Cox + Cs_cautious)
D_wrong_oxide = extracted_density((1 + mismatch) * CL0, CH0, Cox_used)
assert CL0 < Cox_used and D_wrong_oxide < 0
assert extracted_density(CL0, CH0, Cox_used) > 0

# Neglected: tunnelling through the oxide at the calibration bias
V_ox = Q_acc / Cox
barrier, m_ox = 3.1, 0.42 * const.m_e
action = quad(lambda x: 2 * np.sqrt(2 * m_ox * q * (barrier - V_ox * x))
              / const.hbar, 0, 1)[0] * t_ox / 100
J_tunnel = q * n_surface * v_th * np.exp(-action)

# Other faults of the same size as the mismatch
leakage = abs(mismatch) * CL0 * area * ramp
assert J_tunnel * area < 1e-6 * leakage
step = 1e-3
dlnC = np.log(capacitance(psi0 + step, D_true, False)
              / capacitance(psi0 - step, D_true, False))
dV = gate_voltage(psi0 + step) - gate_voltage(psi0 - step)
shift = abs(mismatch) * dV / dlnC

print(f"Temperature: {temperature:.0f} K; kT: {kT*1e3:.2f} meV")
print(f"Oxide thickness: {t_ox*1e7:.0f} nm; Cox: {Cox*1e9:.2f} nF/cm2")
print(f"Donors: {donors:.1e} 1/cm3; Debye length: {debye*1e7:.2f} nm")
print(f"True density: {D_true:.1e} 1/(cm2 eV); Cit: {Cit*1e9:.3f} nF/cm2")
print(f"Gain mismatch e: {mismatch*100:.1f} %")
for psi, Cs, CL, CH, ec, dm, dp in rows:
    print(f"psi = {psi:.1f} V: Cs {Cs*1e9:.2f}, C_L {CL*1e9:.3f}, "
          f"C_H {CH*1e9:.3f} nF/cm2")
    print(f"  threshold mismatch: {ec*100:.3f} %")
    print(f"  D_app at e=-1%: {dm/1e10:.3f}, at e=+1%: {dp/1e10:.3f} "
          "1e10/(cm2 eV)")
print(f"C_L read with e=-1% at -0.2 V: {(1+mismatch)*CL0*1e9:.3f} nF/cm2")
print(f"First-order error at -0.2 V: {linear_error/1e10:.3f} 1e10/(cm2 eV)")
print(f"D_app with no states, -0.2 V: {D_no_states/1e10:.3f} 1e10/(cm2 eV)")
print(f"Threshold for D = {10*D_true:.0e}, -0.2 V: {e_dirty*100:.2f} %")
print(f"Negative-U centre, U: {U_pair:.1f} eV")
print(f"  peak dn/dmu relative to ordinary level: {pair_peak:.2f}")
print(f"Calibration: {overdrive:.1f} V above flat band, "
      f"psi = {psi_acc:.3f} V")
print(f"  measured ratio C_L/C_H: {ratio:.6f}")
print(f"  density after correction: {D_cured/1e10:.4f} 1e10/(cm2 eV)")
print(f"  positive mismatch at the pole: {e_pole*100:.2f} %")
print(f"Test frequency: {frequency/1e6:.0f} MHz; capture cross-section: "
      f"{sigma:.0e} cm2")
print(f"  thermal velocity: {v_th:.0e} cm/s")
print(f"  omega*tau at -0.2 V: {omega_tau:.0f}; "
      f"in accumulation: {omega_tau_acc:.1e}")
print(f"  D found with partial freezing, e=0: {D_partial/1e10:.4f} "
      "1e10/(cm2 eV)")
print(f"Area: {area:.0e} cm2; series resistance: {R_series:.0f} ohm")
print(f"  C_H loss at -0.2 V: {resistance_loss(CH0)*100:.4f} %; "
      f"accumulation: {resistance_loss(CH_acc)*100:.4f} %")
print(f"Surface holes/donors at -0.4 V: {minority:.1e}")
print(f"Accumulation Cs, Boltzmann: "
      f"{semiconductor_capacitance(psi_acc)*1e6:.2f} uF/cm2")
print(f"  with degeneracy: {Cs_degenerate*1e6:.2f} uF/cm2")
print(f"  quantum centroid: {centroid*1e7:.2f} nm; "
      f"cautious Cs: {Cs_cautious*1e6:.2f} uF/cm2")
print(f"  accumulation C / true Cox: {Cox_used/Cox:.3f}")
print(f"  D_app at -0.2 V, e=-1%, with that Cox: "
      f"{D_wrong_oxide/1e10:.3f} 1e10/(cm2 eV)")
print(f"Oxide field at calibration: {V_ox/t_ox/1e6:.2f} MV/cm")
print(f"  tunnelling current estimate: {J_tunnel:.0e} A/cm2")
print(f"Ramp: {ramp:.1f} V/s; leakage imitating 1%: {leakage*1e15:.1f} fA")
print(f"Voltage shift imitating 1% at -0.2 V: {shift*1e3:.1f} mV")
print("all tests passed")
```

Output:

```
Temperature: 300 K; kT: 25.85 meV
Oxide thickness: 10 nm; Cox: 345.31 nF/cm2
Donors: 1.0e+17 1/cm3; Debye length: 12.93 nm
True density: 1.0e+10 1/(cm2 eV); Cit: 1.602 nF/cm2
Gain mismatch e: -1.0 %
psi = -0.2 V: Cs 218.19, C_L 134.308, C_H 133.708 nF/cm2
  threshold mismatch: -0.447 %
  D_app at e=-1%: -1.231, at e=+1%: 3.259 1e10/(cm2 eV)
psi = -0.3 V: Cs 173.98, C_L 116.399, C_H 115.693 nF/cm2
  threshold mismatch: -0.607 %
  D_app at e=-1%: -0.645, at e=+1%: 2.662 1e10/(cm2 eV)
psi = -0.4 V: Cs 148.93, C_L 104.833, C_H 104.054 nF/cm2
  threshold mismatch: -0.744 %
  D_app at e=-1%: -0.343, at e=+1%: 2.355 1e10/(cm2 eV)
C_L read with e=-1% at -0.2 V: 132.965 nF/cm2
First-order error at -0.2 V: -2.245 1e10/(cm2 eV)
D_app with no states, -0.2 V: -2.208 1e10/(cm2 eV)
Threshold for D = 1e+11, -0.2 V: -4.19 %
Negative-U centre, U: -0.3 eV
  peak dn/dmu relative to ordinary level: 3.99
Calibration: 1.5 V above flat band, psi = 0.144 V
  measured ratio C_L/C_H: 0.990003
  density after correction: 0.9993 1e10/(cm2 eV)
  positive mismatch at the pole: 3.73 %
Test frequency: 1 MHz; capture cross-section: 1e-16 cm2
  thermal velocity: 1e+07 cm/s
  omega*tau at -0.2 V: 144; in accumulation: 2.4e-04
  D found with partial freezing, e=0: 0.9891 1e10/(cm2 eV)
Area: 2e-04 cm2; series resistance: 20 ohm
  C_H loss at -0.2 V: 0.0011 %; accumulation: 0.0070 %
Surface holes/donors at -0.4 V: 5.2e-08
Accumulation Cs, Boltzmann: 9.25 uF/cm2
  with degeneracy: 8.10 uF/cm2
  quantum centroid: 1.50 nm; cautious Cs: 3.72 uF/cm2
  accumulation C / true Cox: 0.915
  D_app at -0.2 V, e=-1%, with that Cox: -1.388 1e10/(cm2 eV)
Oxide field at calibration: 1.36 MV/cm
  tunnelling current estimate: 7e-38 A/cm2
Ramp: 0.1 V/s; leakage imitating 1%: 26.9 fA
Voltage shift imitating 1% at -0.2 V: 9.4 mV
all tests passed
```
